## Evaluating the geminal function $G_m(T,U)$

### Definitions and conventions

For integer $m\ge -1$, $T\ge 0$ and $U>0$,

$$G_m(T,U)=\int_0^1 t^{2m}e^{\phi(t)}\,dt,\qquad \phi(t)=-Tt^2+U(1-t^{-2}).\tag{1}$$

The task is to obtain $G_{-1},\dots,G_N$ with relative error below $10^{-12}$. The inputs $T$ and $U$ are treated as exact, $\varepsilon=2^{-52}\approx2.2\times10^{-16}$ is the double-precision spacing, and the algebra is in atomic units. The abbreviations are $s=\sqrt{U/T}$, $z=2\sqrt{TU}$, $\kappa=\sqrt U-\sqrt T$, $\lambda=\sqrt U+\sqrt T$ and $\operatorname{erfcx}x=e^{x^2}\operatorname{erfc}x$. Since $t^2<1$, $G_m$ is positive and decreases with $m$. As $U\to0$, $G_m$ with $m\ge0$ tends to the Boys function, while $G_{-1}$ diverges, so $U=0$ is excluded.

### Recurrence, closed forms and physical origin

Because $\phi'=-2Tt+2Ut^{-3}$,

$$\frac{d}{dt}\left[t^{2m-1}e^{\phi}\right]=\left[(2m-1)t^{2m-2}-2Tt^{2m}+2Ut^{2m-4}\right]e^{\phi}.$$

The bracket on the left is $e^{-T}$ at $t=1$ and vanishes at $t=0$ because $U>0$. Integration gives, for $m\ge1$,

$$2T\,G_m=(2m-1)G_{m-1}+2U\,G_{m-2}-e^{-T}.\tag{2}$$

For the starting values put $v_\pm=\sqrt U/t\pm\sqrt T\,t$, so that $Tt^2+U/t^2=v_\pm^2\mp z$ and $-dv_\pm=(\sqrt U t^{-2}\mp\sqrt T)\,dt$. As $t$ runs from 0 to 1, $v_+$ runs from $\infty$ to $\lambda$ and $v_-$ from $\infty$ to $\kappa$. With $\lambda^2=U+z+T$ and $\kappa^2=U-z+T$,

$$\sqrt U G_{-1}-\sqrt T G_0=e^{U+z}\tfrac{\sqrt\pi}{2}\operatorname{erfc}\lambda=\tfrac{\sqrt\pi}{2}e^{-T}\operatorname{erfcx}\lambda,\qquad \sqrt U G_{-1}+\sqrt T G_0=\tfrac{\sqrt\pi}{2}e^{-T}\operatorname{erfcx}\kappa.\tag{3}$$

The sum and the difference are

$$G_{-1}=\tfrac{e^{-T}}{4}\sqrt{\tfrac{\pi}{U}}\,[\operatorname{erfcx}\kappa+\operatorname{erfcx}\lambda],\qquad G_0=\tfrac{e^{-T}}{4}\sqrt{\tfrac{\pi}{T}}\,[\operatorname{erfcx}\kappa-\operatorname{erfcx}\lambda].\tag{4}$$

The first is a sum of positive terms. The second cancels at small $T$: its arguments differ by $2\sqrt T$, so for $U$ near 1 the relative error is of order $\varepsilon/\sqrt T$. At $T=10^{-14}$, $U=1$ this estimate is $2\times10^{-9}$, and the measured error is $2.7\times10^{-9}$.

Let $A_m=\int_0^\infty t^{2m}e^{\phi}dt$ for $T>0$. On $(0,\infty)$, $v_+$ returns to $+\infty$ and $v_-$ ends at $-\infty$, so the two combinations in (3) become $0$ and $\sqrt\pi\,e^{U-z}$. Hence $A_0/A_{-1}=s$ and $e^{-U}A_0=\sqrt{\pi}\,e^{-z}/(2\sqrt T)$. With $\sqrt T\to r$ and $\sqrt U\to\zeta/2$ the last result reads $e^{-\zeta r}/r=(2/\sqrt\pi)\int_0^\infty e^{-r^2w^2-\zeta^2/4w^2}dw$. For two unit Gaussian charges with exponents $p,q$ and centre separation $\mathbf R$, the variances add, and $\mathbf r_{12}$ is distributed as $(\rho/\pi)^{3/2}e^{-\rho|\mathbf r-\mathbf R|^2}$ with $1/\rho=1/p+1/q$. Completing the square gives $\langle e^{-w^2r^2}\rangle=(1-t^2)^{3/2}e^{-\rho R^2t^2}$ with $t^2=w^2/(\rho+w^2)$. Then $dw=\sqrt\rho\,(1-t^2)^{-3/2}dt$ and $\zeta^2/4w^2=U(t^{-2}-1)$, where $T=\rho R^2$ and $U=\zeta^2/4\rho$. Using $e^{-\zeta r}=-\partial_\zeta(e^{-\zeta r}/r)$, $\partial_UG_0=G_0-G_{-1}$ and $\partial_\zeta U=\zeta/2\rho$,

$$\left\langle \frac{e^{-\zeta r}}{r}\right\rangle=2\sqrt{\frac\rho\pi}\,G_0,\qquad \langle e^{-\zeta r}\rangle=\frac{\zeta}{\sqrt{\pi\rho}}\,(G_{-1}-G_0).\tag{5}$$

Functions of higher angular momentum come from derivatives with respect to the centres, and $\partial_TG_m=-G_{m+1}$, so a quartet of total angular momentum $N$ needs $m\le N$.

### How an error propagates

The difference $e_m$ between a perturbed and the exact sequence obeys (2) without the term $e^{-T}$. One solution of this homogeneous equation is $A_m$, because the boundary term vanishes at both ends of $(0,\infty)$. The substitution $t^2=se^{\theta}$ turns it into $A_m=e^Us^{m+1/2}K_{m+1/2}(z)$, with $K_\nu(z)=\frac12\int_{-\infty}^\infty e^{\nu\theta-z\cosh\theta}d\theta$. The second solution is $B_m=(-1)^mb_m$ with $b_m=s^{m+1/2}I_{m+1/2}(z)>0$ and $I_\nu=\sum_k(z/2)^{\nu+2k}/[k!\,\Gamma(\nu+k+1)]$. In $I_{\nu-1}-I_{\nu+1}$ the coefficient of $(z/2)^{\nu-1+2k}$ is $[(\nu+k)-k]/[k!\,\Gamma(\nu+k+1)]$, so $I_{\nu-1}-I_{\nu+1}=(2\nu/z)I_\nu$. With $\nu=m-\frac12$, $2U/s^2=2T$ and $2Ts=z$, this is $2Tb_m=2Ub_{m-2}-(2m-1)b_{m-1}$, the homogeneous equation for $B_m$.

Three monotonicity facts are needed.

(i) $A_{m+1}/A_m$ increases with $m$. This is the Cauchy–Schwarz inequality $A_m^2\le A_{m-1}A_{m+1}$ for moments of a positive weight. Every ratio is therefore at least $s$.

(ii) $c_m=b_{m+1}/b_m$ decreases with $m$. Multiplying two series, the coefficient of $(z/2)^{\mu+\nu+2k}$ in $I_\mu I_\nu$ is $\sum_j\binom{\mu+k}{k-j}\binom{\nu+k}{j}/[\Gamma(\mu+k+1)\Gamma(\nu+k+1)]$, and the sum equals $\binom{\mu+\nu+2k}{k}$, as the $x^k$ term of $(1+x)^{\mu+k}(1+x)^{\nu+k}$ shows. The binomial is the same for $I_\nu^2$ and $I_{\nu-1}I_{\nu+1}$, and the ratio of their coefficients is $\Gamma(\nu+k)\Gamma(\nu+k+2)/\Gamma(\nu+k+1)^2=(\nu+k+1)/(\nu+k)>1$ for $\nu>0$. This is the Turán inequality $I_\nu^2>I_{\nu-1}I_{\nu+1}$. From $4^kk!\,\Gamma(k+\frac12)=(2k)!\sqrt\pi$ and $2^{2k+1}k!\,\Gamma(k+\frac32)=(2k+1)!\sqrt\pi$, $I_{-1/2}$ and $I_{1/2}$ are $\sqrt{2/\pi z}$ times $\cosh z$ and $\sinh z$. So $c_{-1}=s\tanh z<s$, every $c_m$ is below $s$, and with (i) $b_m/b_{k}\le A_m/A_{k}$ for $m\ge k$.

(iii) $f_m=G_m/A_m$, the fraction of the weight $t^{2m}e^\phi$ lying in $t\le1$, decreases with $m$. Let $\chi$ be 1 for $t\le1$ and 0 beyond. The product $(t^2-1)(\chi-f_m)$ is nowhere positive. Its average over the normalised weight is $G_{m+1}/A_m-f_mA_{m+1}/A_m-f_m+f_m$, so $f_{m+1}\le f_m$, strictly because the product is not identically zero.

Let neighbours $k-1,k$ carry errors with $|e_j|\le\delta G_j$. Solving $e_j=aA_j+\eta B_j$ for $j=k-1,k$ by Cramer's rule, the determinant has modulus $C=A_kb_{k-1}+A_{k-1}b_k$, a sum without cancellation because $B$ alternates. Thus

$$|a|\le\delta\,\frac{f_kA_kb_{k-1}+f_{k-1}A_{k-1}b_k}{C}\le\delta f_{k-1},\qquad |\eta|\le\delta\,\frac{A_kG_{k-1}+A_{k-1}G_k}{C}.\tag{6}$$

The amplification quoted below is the largest $|e_m|/(\delta G_m)$ over $m$ and over the signs of the two input errors.

### The stability map

**Upward.** Keeping only the first term of $C$ in (6), $|\eta|\,b_{k-1}\le\delta(G_{k-1}+f_kA_{k-1})\le2\delta f_{k-1}A_{k-1}$. By (ii), $|\eta|\,b_m\le2\delta f_{k-1}A_m$ for $m\ge k-1$, and therefore

$$|e_m|/G_m\le3\delta\,f_{k-1}/f_m.\tag{7}$$

A lower bound on $f_N$ is needed. With $t=e^{-y}$ the weight is $e^{\Psi}$, $\Psi=-(2N+1)y-Te^{-2y}-Ue^{2y}$ up to a constant, and $t\le1$ means $y\ge0$. Since $\Psi''<0$ there is one mode $y_0$, fixed by $2(Tx-U/x)=2N+1$ with $x=e^{-2y_0}$. Then

$$\Psi(y_0+h)-\Psi(y_0-h)=-2(2N+1)h+2(Tx-U/x)\sinh2h=(2N+1)(\sinh2h-2h)\ge0$$

for $h\ge0$, $N\ge0$, so at least half of the weight lies at $y\ge y_0$. The mode is non-negative when $\Psi'(0)=2T-2U-(2N+1)\ge0$. Hence $T-U\ge N+\frac12$ gives $f_m\ge f_N\ge\frac12$, and the amplification is at most 6. A single step cancels mildly: by (iii) and the equation for $A$, the two positive terms in (2) sum to at most $2TA_mf_{m-2}\le2\cdot2TG_m$. Each local rounding error then propagates under (7), so the total is a small multiple of $N\varepsilon$.

**Downward.** Here (2) is solved for $G_{m-2}$, starting from $k=N$. The equation for $b$ at index $m+1$, divided by $b_m$, is $2U/c_{m-1}=2m+1+2Tc_m$, and by (ii) $2Tc_{m-1}^2+(2m+1)c_{m-1}-2U>0$ for $m\ge0$. This polynomial increases for $c>0$ and is not positive at $c=1$ when $U-T\ge m+\frac12$. So $U-T\ge N+\frac12$ gives $c_{m-1}>1$ for all $m\le N$, that is $b_m\le b_{N-1}\le b_N$ for $m<N$. Dividing each numerator term of (6) by the matching term of $C$, $|\eta|\le\delta(G_{N-1}/b_{N-1}+G_N/b_N)$, so $|\eta|\,b_m\le\delta(G_{N-1}+G_N)\le2\delta G_m$. Also $|a|A_m\le\delta G_mf_{N-1}/f_m\le\delta G_m$. The amplification is at most 3. The one negative term of a step, $(2m-1)G_{m-1}$, is below the result $2UG_{m-2}$ because $2U>2m-1$, so local cancellation is again mild. This direction needs two accurate values at the top, which (4) does not supply.

Both numbers are bounds. On the test grid the largest amplifications are 1.984 and 1.000. The inequalities $f_N\ge\frac12$ and $c_{N-1}>1$ are nearly attained at some points of the dividing lines, where the smallest sampled values are $f_N=0.5000007$ and $c_{N-1}=1.0000009$.

**The band $|T-U|<m+\frac12$.** The ansatz $y_m\propto r^m$ with frozen coefficients gives $2Tr^2-(2m-1)r-2U=0$, with roots $r_+>0>r_-$. The sign of the polynomial at $r=\pm1$ shows that $r_+>1$ when $T-U<m-\frac12$ and $|r_-|<1$ when $U-T<m-\frac12$. For $m\gg T,U$ the growth follows without the ansatz. The equation for $A$ gives $A_m/A_{m-1}>(2m-1)/2T$, the one for $b$ gives $c_{m-1}<2U/(2m+1)$, and $G_m/G_{m-1}\to1$ by (11) below. $G$ thus lies between a solution that grows factorially and one that decays factorially. An upward step multiplies the relative size of the $A$ component by more than $(2m-1)/2T$, and a downward step multiplies that of the $B$ component by about $(2m+1)/2U$. The edges of the band mark where the guarantees end. Whether twelve digits are lost inside it depends on the accumulated product.

The table gives, for $N=24$, the amplifications and the largest relative errors of the plain recurrences run in double precision from correctly rounded starting values.

| $T,U$ | amp. up | error up | amp. down | error down |
|---|---|---|---|---|
| 40, 2 | 1.0 | $6.5\times10^{-16}$ | $2.1\times10^{12}$ | $1.8\times10^{-4}$ |
| 2, 40 | $4.6\times10^{22}$ | $6.5\times10^{6}$ | 1.0 | $3.5\times10^{-16}$ |
| 2, 1 | $1.7\times10^{18}$ | 72 | $2.0\times10^{22}$ | $1.6\times10^{6}$ |

The program asserts that each error lies below $10N\varepsilon$ times its amplification. At $(2,1)$ neither direction leaves a correct digit at the far end of its run.

### Factorisation into two first-order recurrences

The two unwanted solutions can be handled separately. Define $\alpha_m=A_m/A_{m+1}$, $d_m=2T/\alpha_m$ and $\beta_m=G_m-\alpha_mG_{m+1}$. The equation for $A$ at index $m+1$, divided by $A_m$, is $d_m=2m+1+2U\alpha_{m-1}$. With $\alpha_{-1}=1/s$ and $2U/s=z$,

$$d_0=1+z,\qquad d_m=2m+1+4TU/d_{m-1}.\tag{8}$$

All terms are positive, and a relative error in $d_{m-1}$ is multiplied by $-4TU/(d_md_{m-1})$, of modulus below 1. Inserting $G_{m-1}=\alpha_{m-1}G_m+\beta_{m-1}$ into (2) at index $m+1$ gives $2TG_{m+1}=d_mG_m+2U\beta_{m-1}-e^{-T}$. Since $2T=d_m\alpha_m$,

$$G_m=\alpha_mG_{m+1}+\beta_m,\qquad d_m\beta_m+2U\beta_{m-1}=e^{-T},\qquad \beta_{-1}=\tfrac{e^{-T}}2\sqrt{\tfrac\pi U}\operatorname{erfcx}\lambda,\tag{9}$$

where $\beta_{-1}$ is the first relation of (3) divided by $\sqrt U$. At $T=0$ these formulas hold by continuity, with $\alpha_m=0$ and $d_m=2m+1$.

By (iii), $\beta_m=A_m(f_m-f_{m+1})>0$. Run downward, the $G$ equation adds positive terms, so the relative error of $G_m$ is at most the larger of those of $\alpha_mG_{m+1}$ and $\beta_m$, for any $T,U$. Run upward from $G_{-1}$, an error grows as $A_m$, a relative factor $f_{-1}/f_m\le2$ when $T-U\ge N+\frac12$. A relative error of $\beta_m$ enters with weight $\beta_m/(G_m-\beta_m)=(f_m-f_{m+1})/f_{m+1}\le1$.

An absolute error in $\beta$ is multiplied by $-2U/d_m$ per upward step and by the inverse per downward step, and $d_m$ increases by (i). If $d_0\ge2U$, no upward step amplifies the error. This is always so for $T\ge U$, where $d_0=1+z>2U$. Otherwise let $q$ be the last index in use with $d_q<2U$. Starting from $\beta_q$, both directions contract, whereas starting from $\beta_{-1}$ the error grows by $K=\prod_{j=0}^q2U/d_j$. At $T=1$, $U=30$, $N=24$, $K=2.4\times10^8$, so $K\varepsilon\approx5\times10^{-8}$. The measured relative error of $G$ is $2.7\times10^{-8}$ from $\beta_{-1}$ and $3.6\times10^{-16}$ from an independent $\beta_q$. These statements concern absolute errors. Turning them into relative ones needs a lower bound on $\beta_m$, which is not derived here, and this step rests on the numerical tests.

### The quadrature anchor

For $T-U<N+\frac12$ a top value $G_L$, and sometimes $\beta_q$, must be computed directly. With $t=e^{-y}$, $e^TG_m=\int_0^\infty e^{\psi}dy$ and $\psi=-(2m+1)y+T(1-e^{-2y})-U(e^{2y}-1)$. Adding and subtracting $U(1-e^{-2y})$ and using $e^{2y}+e^{-2y}-2=4\sinh^2y$,

$$\psi(y)=-(2m+1)y+(T-U)(1-e^{-2y})-4U\sinh^2y.\tag{10}$$

In this form large $T$ and $U$ do not cancel against each other, and the only term that can be positive is below $m+\frac12$ whenever $T-U<m+\frac12$. This holds for $G_L$ because $L\ge N$, and for $\beta_q$ because that anchor arises only with $U>T$, as shown below. The function $\psi$ is entire and concave, $\psi(0)=0$, and $\psi'(0)=-\gamma$ with $\gamma=2m+1+2U-2T>0$. Expanding $\psi=-\gamma y-2(T+U)y^2+\dots$ and using $\int_0^\infty y^2e^{-\gamma y}dy=2/\gamma^3$ gives, for $\gamma\gg1$ and $\gamma^2\gg T+U$,

$$e^TG_m\,\gamma\approx1-4(T+U)/\gamma^2.\tag{11}$$

Three of the dropped terms show why both conditions are needed. In modulus, the cubic term of $\psi$, $\frac43(T-U)y^3$, contributes $8|T-U|/\gamma^3$, at most $2/\gamma$ times the correction kept. The quartic term, $-\frac23(T+U)y^4$, contributes $-16(T+U)/\gamma^4$, in modulus $4/\gamma^2$ times that correction. The second-order term $2(T+U)^2y^4$ from expanding $e^{-2(T+U)y^2}$ contributes $48(T+U)^2/\gamma^4$, which is $12(T+U)/\gamma^2$ times it.

For $m=200$, $T=2$, $U=1$ the right side is $1-12/399^2=0.9999246$ and the computed left side is $0.9999248$.

The integral is cut at $Y$ with $\psi(Y)=-D\le-40$. A concave function lies above its chord $-Dy/Y$ on $[0,Y]$ and below it beyond, so the kept part is at least $Y(1-e^{-D})/D$ and the tail at most $Ye^{-D}/D$. The tail relative to the kept part is at most $e^{-40}/(1-e^{-40})\approx4\times10^{-18}$. Both $(40+T)/(2m+1)$ and $\frac12\ln[1+(40+T)/U]$ satisfy $\psi\le-40$, as dropping a negative term of $\psi$ shows. Newton's method for $\psi=-40$ starts from the smaller one and stops once $\psi\ge-41$. The tangent lies above a concave function, so no iterate crosses the root. For $\beta_q$ the integrand carries the factor $1-\alpha_qe^{-2y}$. It is positive, because $d_0<2U$ implies $U>T$ and so $d_q\ge1+z>2T$, and the tail bound is divided by $1-\alpha_q$.

Taking $L=\max(N,10)$ keeps the interval short when $U$ is small, where only the term $(2L+1)y$ ends the integrand. The number of Gauss–Legendre nodes is fixed by experiment. For $m=10$, $T=10.4$, $U=10^{-8}$, $Y=50.4/21=2.4$, and the relative errors for 12, 20, 28 and 40 nodes are $2.4\times10^{-5}$, $5.7\times10^{-11}$, $1.3\times10^{-16}$ and $2.8\times10^{-16}$. The 40-point rule evaluated with 30 digits errs by $9.1\times10^{-19}$, so the 40-node figure is rounding error. The nodes and weights are tabulated once in extended precision. A table built in double precision had weights wrong by up to $7.0\times10^{-13}$ relative, and it raised the error of this anchor to $1.6\times10^{-14}$.

### The scheme and its accuracy

The output is $G_m=e^Eg_m$, which keeps the common exponential factor out of the stored numbers. In branch A below, $g_m$ itself can still underflow when $m$ and $T$ are large and $U$ is small: at $T=10^4$, $U=10^{-8}$, $g_{150}$ is about $10^{-341}$. In (9) every $G$ and $\beta$ is divided by $e^E$.

1. If $T-U\ge N+\frac12$ (branch A), take $E=U-z=\kappa^2-T$. The source $e^{-T}$ becomes $e^{-\kappa^2}$ and $g_{-1}=\frac14\sqrt{\pi/U}\,[\operatorname{erfc}\kappa+e^{-\kappa^2}\operatorname{erfcx}\lambda]$. Run $d$, $\beta$ and $g$ upward.
2. Otherwise (branch B), take $E=-T$, so the source is 1. Run $d$ upward to $L-1$ and form $q\le L-1$ and $K$, with $K=1$ if $d_0\ge2U$. If $K\le10$, run $\beta$ upward from $\beta_{-1}$. If $K>10$, anchor $\beta_q$ and run $\beta$ both ways. Anchor $g_L$, run $g$ downward to $g_0$, and take $g_{-1}$ from (4).

The difference $\kappa$ is formed as $(U-T)/\lambda$. In branch B a negative $\kappa$ has $\kappa^2=(T-U)^2/\lambda^2\le T-U<N+\frac12$, because $\lambda^2\ge T-U$, so $\operatorname{erfcx}\kappa<2e^{N+1/2}$, which cannot overflow in double precision for $N\le700$. The cancelling form of $G_0$ is met only in branch A, where the factor 2 bounds the loss. At $T=10^{-14}$, $U=1$ the scheme errs by $1.4\times10^{-15}$. The cost is $O(L)$ operations and at most two 40-point sums, each preceded by the Newton search for $Y$.

The reference is (4) and (2) in multiprecision arithmetic, which agrees with quadrature of (1) to $1.3\times10^{-22}$ relative at six $(T,U)$ points with $m=-1,0,9$. On 232 points covering $0\le T\lesssim10^4$ and $10^{-8}\le U\lesssim10^4$, including both sides of the branch line and a strip along $T\approx U$, with $N=0,6,32$, the largest relative error of $g_m$ is $1.0\times10^{-14}$, at $T=33$, $U=10^{-4}$, $N=32$. For the three rows of the table the errors are $1.3\times10^{-15}$, $3.3\times10^{-16}$ and $2.9\times10^{-16}$. In branch A the computed $E$ has an absolute error of order $|E|\varepsilon$, which becomes a relative error of $e^E$. For $E>-650$ this is of order $10^{-13}$ at most, and the largest error found for the unscaled $G_m$ is $7.3\times10^{-14}$. Twelve digits are thus verified on the sample, not proved for the whole domain, and nothing is claimed outside it. Errors in the inputs are a separate matter: $\partial\ln G_m/\partial\ln T=-TG_{m+1}/G_m$, so a relative error $\varepsilon$ in $T$ changes $G_m$ by the relative amount $T\varepsilon\,G_{m+1}/G_m<T\varepsilon$, a bound of about $2\times10^{-12}$ at $T=10^4$.

### Worked example: silane

Tetrahedral SiH$_4$ at the RHF/cc-pVDZ level has its minimum at $r_{\rm SiH}=1.4862$ Å, and the geminal exponent is chosen as $\zeta=2.00$ Å$^{-1}$. This bond length belongs to the basis and is not converged: RHF gives about 1.480 Å with a tight d function added on Si and about 1.478 Å with cc-pVTZ, a shift of 0.008 Å. The 41 primitive shells form $41\cdot42/2=861$ pairs and $861\cdot862/2=371091$ quartets with $N\le8$, $T\le273.7$ and $3.55\times10^{-6}\le U\le3.194$. Without screening, and with $N$ the total angular momentum, 55.37% meet the upward condition, 1.18% the downward condition, and 43.45% neither, the one-centre quartets with $T=0$ being shared between the last two classes (488 and 26788). With the same primitives at 1.478 Å the largest $T$ is 270.7 and the shares are 55.29%, 1.19% and 43.52%. On 40 random quartets the scheme errs by at most $8.9\times10^{-16}$.

Consider (Si d, Si d | Si d, H s) with $N=6$ and exponents 0.98204 and 0.43567 Å$^{-2}$. Then $p=1.96409$, $q=1.41771$ and $\rho=1.96409\times1.41771/3.38180=0.82338$ Å$^{-2}$. The second charge centre is displaced from Si by $R=(0.43567/1.41771)\times1.4862=0.45672$ Å. So $T=0.82338\times0.45672^2=0.17175$ and $U=2.00^2/(4\times0.82338)=1.2145$. The extra digits below trace the arithmetic and say nothing about the molecule.

Since $T-U<6.5$, branch B applies with $L=10$. Here $z=\zeta R=0.91344$, $d_0=1.913438$, $d_1=3+0.834369/1.913438=3.436058$ and $\alpha_0=0.343502/1.913438=0.179521$. Only $d_0$ is below $2U=2.429009$, so $K=2.429009/1.913438=1.2694$ and no $\beta$ anchor is needed. From the scaled $\beta_{-1}=0.2564567$, $\beta_0=(1-2.429009\times0.2564567)/1.913438=0.197061$, and the same step leads up to $\beta_9=0.04604066$. The anchor on $[0,1.2700]$ gives $g_{10}=0.04285039$. Downward,

$$g_9=0.01803262\times0.04285039+0.04604066=0.04681336,$$
$$g_8=0.02014037\times0.04681336+0.05062773=0.05157057,$$
$$g_7=0.02280312\times0.05157057+0.05620581=0.05738178,$$
$$g_6=0.02627120\times0.05738178+0.06312297=0.06463046.$$

With $e^{-T}=0.84218889$, $G_6=0.05443106$. The chain ends with $G_1=0.13848967$ and $G_0=0.17952079\times0.13848967+0.84218889\times0.19706119=0.1908245$, and (4) gives $G_{-1}=0.2877453$.

The plain upward recurrence has amplification $1.20\times10^8$, so rounding of the two starting values, at most $\varepsilon/2$ relative each, can alone cause up to about $1.3\times10^{-8}$. The measured error is $4.0\times10^{-9}$, against $2.2\times10^{-16}$ for the scheme. The downward amplification is only 48, with error $5.6\times10^{-15}$, so this point of the band would keep twelve digits downward if $G_5$ and $G_6$ were available.

For s-type charges with the same $\rho$ and $R$, (5) gives $2\sqrt{0.82338/\pi}\times0.1908245=0.19538$ Å$^{-1}$, which with the Coulomb factor $e^2/4\pi\epsilon_0$ is a Yukawa energy of 2.8135 eV (0.10339 hartree) at this geometry, and 2.817 eV with the same exponents at 1.478 Å. The Slater average is $[2.00/\sqrt{0.82338\,\pi}\,]\times(0.2877453-0.1908245)=1.24353\times0.0969208=0.12052$. The numerical check that follows confirms both against radial quadrature to a relative tolerance of $10^{-11}$.

## Computed values

```
reference vs quadrature of definition, max rel diff 1.3e-22
min f_N on T-U=N+1/2: 0.5000007 ; min |B_N/B_(N-1)| on U-T=N+1/2: 1.0000009
large m (m=200,T=2,U=1): e^T G_m (2m+1+2U-2T) = 0.9999248
grid points 232, N = 0, 6, 32
max rel err scaled g 1.0e-14 at T=33 U=0.0001 N=32
max rel err unscaled G (no underflow) 7.3e-14
max amplification: upward region 1.984, downward region 1.000
N=24 T=40 U=2 amp up 1.0e+00 down 2.1e+12 | err up 6.5e-16 down 1.8e-04 scheme 1.3e-15
N=24 T=2 U=40 amp up 4.6e+22 down 1.0e+00 | err up 6.5e+06 down 3.5e-16 scheme 3.3e-16
N=24 T=2 U=1 amp up 1.7e+18 down 2.0e+22 | err up 7.2e+01 down 1.6e+06 scheme 2.9e-16
T=1e-14 U=1: closed-form G_0 err 2.7e-09, scheme 1.4e-15
T=1 U=30 N=24: K 2.4e+08, err without beta anchor 2.7e-08, with 3.6e-16
anchor m=10 T=10.4 U=1e-8, n=12,20,28,40: 2.4e-05 5.7e-11 1.3e-16 2.8e-16
same, n=40: rule in 30 digits 9.1e-19 (Y=2.4000), double-precision-built weights 1.6e-14
max rel error of double-precision-built 40-point weights 7.0e-13
SiH4 RHF/cc-pVDZ r(Si-H) = 1.4862 A ; zeta = 2.00 1/A
primitive shells 41, quartets 371091, N max 8
T max 273.7, U min 3.55e-06, U max 3.194
fractions: upward-safe 0.5537, downward-safe 0.0118, band 0.4345
40 random quartets, max rel err 8.9e-16
exponents Si d 0.98204, H s 0.43567 A^-2
p 1.96409 q 1.41771 rho 0.82338 A^-2 ; R 0.45672 A
T 0.17175096 U 1.21450428 N 6 branch B K 1.2694
exp(-T) 0.8421888859 ; anchor Y 1.2700, e^T G_10 0.042850393262
m=-1 alpha 0.37605387 e^T beta 0.2564567435 G 0.287745316989
m=0 d 1.91343807 alpha 0.17952079 e^T beta 0.1970611872 G 0.190824516385
m=1 d 3.43605754 alpha 0.09996978 e^T beta 0.1517252504 G 0.138489665874
m=2 d 5.24282745 alpha 0.06551845 e^T beta 0.1204422756 G 0.107115831817
m=3 d 7.15914487 alpha 0.04798086 e^T beta 0.0988169251 G 0.086703608305
m=4 d 9.11654592 alpha 0.03767895 e^T beta 0.0833619280 G 0.072551686932
m=5 d 11.09152250 alpha 0.03096977 e^T beta 0.0719029479 G 0.062241580921
m=6 d 13.07522584 alpha 0.02627120 e^T beta 0.0631229728 G 0.054431056034
m=7 d 15.06381298 alpha 0.02280312 e^T beta 0.0562058066
m=8 d 17.05538897 alpha 0.02014037 e^T beta 0.0506277292
m=9 d 19.04892114 alpha 0.01803262 e^T beta 0.0460406553
amp up 1.20e+08 down 4.80e+01 | err up 4.0e-09 down 5.6e-15 scheme 2.2e-16
Yukawa s-integral 2.81346492 eV (= 0.1033929290 hartree), radial quadrature 2.81346492 eV
Slater s-integral 0.1205234559, radial quadrature 0.1205234559 (dimensionless)
```
